# Porosity needed to lower a film's permittivity from 4.0 to 2.5: verification in Python

```python
"""
Result under test: Clausius-Mossotti mixing with empty pores,
  (eps-1)/(eps+2) = (1-p) (eps_s-1)/(eps_s+2),
needs porosity p = 1/3 to lower the permittivity from eps_s = 4.0 to eps = 2.5.
eps: relative permittivity of the porous film; eps_s: of the dense solid;
p: pore volume / film volume. Fields are static and the response is linear.
Independent roads: a self-consistent slab of point dipoles, and radial
integration of Gauss's law in layered spheres. A one-dimensional Poisson
solution treats flat pores and a densified skin, where this rule does not hold.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

EPS_SOLID, EPS_TARGET = 4.0, 2.5


def cm_factor(eps):
    return (eps - 1) / (eps + 2)


def eps_from_factor(x):
    return (1 + 2 * x) / (1 - x)


def porosity_needed(eps, eps_solid):
    return 1 - cm_factor(eps) / cm_factor(eps_solid)


def film_eps(p, eps_solid=EPS_SOLID):
    return eps_from_factor((1 - p) * cm_factor(eps_solid))


def coated_formula(eps_core, eps_shell, core_fraction):
    x = core_fraction * (eps_core - eps_shell) / (eps_core + 2 * eps_shell)
    return eps_shell * eps_from_factor(x)


# Direct sums of normal dipole fields from square-lattice planes.
# Field unit: dipole / (4 pi epsilon_0 spacing^3).
def plane_sum(z, radius=300):
    n = np.arange(-radius, radius + 1, dtype=float)
    rho2 = n[:, None] ** 2 + n[None, :] ** 2
    keep = rho2 <= radius ** 2
    if z == 0:
        keep &= rho2 > 0
    rho2 = rho2[keep]
    near = np.sum((2 * z * z - rho2) / (rho2 + z * z) ** 2.5)
    tail = -2 * np.pi * radius ** 2 / (radius ** 2 + z * z) ** 1.5
    return near + tail


plane_sums = [plane_sum(z) for z in range(4)]
lorentz = 1 + (plane_sums[0] + 2 * sum(plane_sums[1:])) / (4 * np.pi)


def dipole_slab_eps(alpha_volume, cell_volume, layers=25):
    """Permittivity at the slab centre from the self-consistent dipoles."""
    coupling = np.zeros((layers, layers))
    for i in range(layers):
        for j in range(layers):
            if abs(i - j) < len(plane_sums):
                coupling[i, j] = plane_sums[abs(i - j)] / cell_volume
    dipoles = np.linalg.solve(np.eye(layers) - alpha_volume * coupling,
                              alpha_volume * np.ones(layers))
    inner_field = 1 - 4 * np.pi * dipoles[layers // 2] / cell_volume
    return 1 / inner_field


def layered_sphere(layers):
    """Layers (permittivity, volume), core first. Integrates Gauss's law for
    a potential proportional to cos(theta). Returns the effective permittivity
    and the core field divided by the mean field."""
    eps_core, volume = layers[0]
    state = [eps_core, 0.0]      # r eps phi'/phi, and growth of ln(phi)
    log_radius = 0.0
    for eps, extra in layers[1:]:
        step = np.log((volume + extra) / volume) / 3

        def slope(t, y, eps=eps):
            return [2 * eps - y[0] - y[0] ** 2 / eps, y[0] / eps]

        run = solve_ivp(slope, (0, step), state, rtol=1e-10, atol=1e-12)
        assert run.success
        state = run.y[:, -1]
        log_radius += step
        volume += extra
    return state[0], np.exp(log_radius - state[1])


def poisson_stack(cell_eps):
    """Equal cells in series with unit mean field: permittivity and fields."""
    e = np.asarray(cell_eps, dtype=float)
    n = len(e)
    matrix = np.zeros((n - 1, n - 1))
    source = np.zeros(n - 1)
    for i in range(n - 1):
        matrix[i, i] = e[i] + e[i + 1]
        if i > 0:
            matrix[i, i - 1] = -e[i]
        if i < n - 2:
            matrix[i, i + 1] = -e[i + 1]
    source[-1] = e[-1]
    potential = np.concatenate(([0.0], np.linalg.solve(matrix, source), [1.0]))
    fields = np.diff(potential) * n
    return np.mean(e * fields), fields


# Main result and its uniqueness.
p = porosity_needed(EPS_TARGET, EPS_SOLID)
assert abs(p - 1 / 3) < 1e-12
trial = np.array([film_eps(q) for q in np.linspace(0, 1, 101)])
assert np.all(np.diff(trial) < 0)

# Local field and dilution, from explicit dipole sums.
assert abs(lorentz - 1 / 3) < 1e-5
alpha = brentq(lambda a: dipole_slab_eps(a, 1.0) - EPS_SOLID, 0.05, 0.18)
diluted_eps = dipole_slab_eps(alpha, 1 / (1 - p))
assert abs(diluted_eps - EPS_TARGET) < 1e-4

# Solid cores in vacuum shells obey the rule at several porosities.
for q in (0.1, 0.2, p, 0.5, 0.8):
    numerical, _ = layered_sphere([(EPS_SOLID, 1 - q), (1.0, q)])
    assert abs(numerical - film_eps(q)) < 1e-6
core_eps, solid_field_numeric = layered_sphere([(EPS_SOLID, 1 - p), (1.0, p)])

# Mean fields in the two phases.
solid_field = (EPS_TARGET - 1) / ((1 - p) * (EPS_SOLID - 1))
pore_field = (1 - (1 - p) * solid_field) / p
assert abs(solid_field - solid_field_numeric) < 1e-6

# Closed round pores, modelled as vacuum cores in solid shells. Other
# arrangements of round pores give slightly different values.
p_closed = brentq(lambda q: layered_sphere(
    [(1.0, q), (EPS_SOLID, 1 - q)])[0] - EPS_TARGET, 0.05, 0.95)
x_closed = (EPS_TARGET - EPS_SOLID) / (EPS_TARGET + 2 * EPS_SOLID)
p_closed_formula = x_closed * (1 + 2 * EPS_SOLID) / (1 - EPS_SOLID)
assert abs(p_closed - p_closed_formula) < 1e-6
eps_closed_third = coated_formula(1.0, EPS_SOLID, p)
assert abs(eps_closed_third - layered_sphere(
    [(1.0, p), (EPS_SOLID, 1 - p)])[0]) < 1e-6

# Flat pores across the field.
p_flat = (1 / EPS_TARGET - 1 / EPS_SOLID) / (1 - 1 / EPS_SOLID)
cells = np.full(100, EPS_SOLID)
cells[:int(round(100 * p_flat))] = 1.0
flat_eps, flat_fields = poisson_stack(cells)
assert abs(flat_eps - EPS_TARGET) < 1e-9
assert abs(flat_fields[0] - EPS_TARGET) < 1e-9

# Example inputs: rough values for a plasma-deposited silicon oxide film.
thickness_nm, voltage, pore_nm = 20.0, 1.0, 2.0
dense_density, eps_water, water_fraction = 2.2, 80.0, 0.01
skin_nm, ionization_ev, eps_carbon_oxide = 2.0, 12.0, 3.0
field = voltage / (thickness_nm * 1e-7) / 1e6
cap_unit = epsilon_0 / (thickness_nm * 1e-9) * 1e3    # fF/um^2
p_carbon = porosity_needed(EPS_TARGET, eps_carbon_oxide)
carbon_check = layered_sphere([(eps_carbon_oxide, 1 - p_carbon),
                               (1.0, p_carbon)])[0]
assert abs(carbon_check - EPS_TARGET) < 1e-6

# Water: separate polarizable spheres, or a continuous coating on the solid.
# The coating is an idealization: its thickness is only 0.5% of the grain radius,
# which for nanometre-sized grains is far less than one water molecule.
wet_separate = eps_from_factor((1 - p) * cm_factor(EPS_SOLID)
                               + water_fraction * cm_factor(eps_water))
wet_coated, _ = layered_sphere([(EPS_SOLID, 1 - p),
                                (eps_water, water_fraction),
                                (1.0, p - water_fraction)])
filled = 1 - p + water_fraction
wet_grain = coated_formula(EPS_SOLID, eps_water, (1 - p) / filled)
assert abs(wet_coated - coated_formula(wet_grain, 1.0, filled)) < 1e-6
assert wet_coated > wet_separate > EPS_TARGET

# Densified skin in series with the remaining porous film.
skin_formula = thickness_nm / ((thickness_nm - skin_nm) / EPS_TARGET
                               + skin_nm / EPS_SOLID)
skin_cells = np.full(100, EPS_TARGET)
skin_cells[:int(round(100 * skin_nm / thickness_nm))] = EPS_SOLID
skin_eps, _ = poisson_stack(skin_cells)
assert abs(skin_eps - skin_formula) < 1e-9

pore_drop = pore_field * field * 1e6 * pore_nm * 1e-7
flat_drop = flat_fields[0] * field * 1e6 * pore_nm * 1e-7
assert flat_drop < ionization_ev


def show(label, value, unit="(no unit)", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Dense permittivity", EPS_SOLID, digits=1)
show("Target permittivity", EPS_TARGET, digits=1)
show("Clausius-Mossotti factor, dense", cm_factor(EPS_SOLID))
show("Clausius-Mossotti factor, target", cm_factor(EPS_TARGET))
show("Solid volume fraction", 1 - p)
show("Required porosity", p)
show("Required porosity", 100 * p, "%", 1)
show("Local-field coefficient from dipole sums", lorentz, digits=5)
show("Dipole slab permittivity after dilution", diluted_eps)
show("Solid core in vacuum shell, permittivity", core_eps)
for q in (0.1, 0.2, 0.5):
    show(f"Mixing-rule permittivity at porosity {q:.1f}", film_eps(q), digits=3)
show("Porosity needed, vacuum core in solid shell", p_closed)
show("Permittivity, vacuum core in solid shell, p=1/3", eps_closed_third, digits=3)
show("Porosity needed, flat pores across field", p_flat)
show("Film thickness (rough input)", thickness_nm, "nm", 1)
show("Applied voltage (input)", voltage, "V", 1)
show("Pore width (rough input)", pore_nm, "nm", 1)
show("Dense mass density (rough input)", dense_density, "g/cm3", 1)
show("Porous mass density", (1 - p) * dense_density, "g/cm3", 2)
show("Capacitance per area, dense", EPS_SOLID * cap_unit, "fF/um2", 3)
show("Capacitance per area, porous", EPS_TARGET * cap_unit, "fF/um2", 3)
show("Capacitance ratio, porous/dense", EPS_TARGET / EPS_SOLID, digits=3)
show("Macroscopic field", field, "MV/cm", 3)
show("Mean solid field / macroscopic field", solid_field, digits=3)
show("Mean pore field / macroscopic field", pore_field, digits=3)
show("Mean pore field", pore_field * field, "MV/cm", 3)
show("Voltage across pore, mean field", pore_drop, "V", 3)
show("Flat-pore field / macroscopic field", flat_fields[0], digits=3)
show("Voltage across flat pore of same width", flat_drop, "V", 3)
show("Molecular ionization energy (rough input)", ionization_ev, "eV", 0)
show("Carbon-doped oxide permittivity (rough)", eps_carbon_oxide, digits=1)
show("Porosity needed from carbon-doped oxide", p_carbon)
show("Water permittivity (rough bulk input)", eps_water, digits=0)
show("Water share of film volume (input)", 100 * water_fraction, "%", 1)
show("Film permittivity, separate water spheres", wet_separate, digits=3)
show("Film permittivity, water coating solid", wet_coated, digits=3)
show("Densified skin thickness (input)", skin_nm, "nm", 1)
show("Film permittivity with densified skin", skin_eps, digits=3)
print("all good")
```

Running it gives:

```
Dense permittivity: 4.0 (no unit)
Target permittivity: 2.5 (no unit)
Clausius-Mossotti factor, dense: 0.5000 (no unit)
Clausius-Mossotti factor, target: 0.3333 (no unit)
Solid volume fraction: 0.6667 (no unit)
Required porosity: 0.3333 (no unit)
Required porosity: 33.3 %
Local-field coefficient from dipole sums: 0.33333 (no unit)
Dipole slab permittivity after dilution: 2.5000 (no unit)
Solid core in vacuum shell, permittivity: 2.5000 (no unit)
Mixing-rule permittivity at porosity 0.1: 3.455 (no unit)
Mixing-rule permittivity at porosity 0.2: 3.000 (no unit)
Mixing-rule permittivity at porosity 0.5: 2.000 (no unit)
Porosity needed, vacuum core in solid shell: 0.4286 (no unit)
Permittivity, vacuum core in solid shell, p=1/3: 2.800 (no unit)
Porosity needed, flat pores across field: 0.2000 (no unit)
Film thickness (rough input): 20.0 nm
Applied voltage (input): 1.0 V
Pore width (rough input): 2.0 nm
Dense mass density (rough input): 2.2 g/cm3
Porous mass density: 1.47 g/cm3
Capacitance per area, dense: 1.771 fF/um2
Capacitance per area, porous: 1.107 fF/um2
Capacitance ratio, porous/dense: 0.625 (no unit)
Macroscopic field: 0.500 MV/cm
Mean solid field / macroscopic field: 0.750 (no unit)
Mean pore field / macroscopic field: 1.500 (no unit)
Mean pore field: 0.750 MV/cm
Voltage across pore, mean field: 0.150 V
Flat-pore field / macroscopic field: 2.500 (no unit)
Voltage across flat pore of same width: 0.250 V
Molecular ionization energy (rough input): 12 eV
Carbon-doped oxide permittivity (rough): 3.0 (no unit)
Porosity needed from carbon-doped oxide: 0.1667 (no unit)
Water permittivity (rough bulk input): 80 (no unit)
Water share of film volume (input): 1.0 %
Film permittivity, separate water spheres: 2.566 (no unit)
Film permittivity, water coating solid: 2.814 (no unit)
Densified skin thickness (input): 2.0 nm
Film permittivity with densified skin: 2.597 (no unit)
all good
```
